**Jamming of irreversibly adsorbed dimers on a line**

The program tests the coverage $\theta=1-\exp[-2(1-e^{-\tau})]$, where $\tau=kt$ and $k$ is the arrival rate per neighbouring pair, and its jammed limit $1-e^{-2}$. It asserts that the empty-run probabilities agree with a full master equation on a 14-site ring; the largest difference found is $1\times10^{-8}$. Enumeration of all deposition histories on rows of up to ten sites tests the finite-row mean and the vacancy generating function, and a moment recursion tests the variance $4e^{-4}$ per site. Simulations of 400 rings of 5000 sites give a jammed coverage of 0.86441, against the exact 0.86466 with a predicted standard error of 0.00019. Further assertions compare simulation with the formulas for preblocked sites and slow hopping, and with the recursion for changed sticking beside a dimer. For the model inhibitor on TiO$_2$(110), the output gives 69 ms to reach 99% of jamming and $6.9\times10^{13}$ uncovered titanium sites per cm$^2$. It also shows 1.6 hop attempts per dimer in each direction during the exposure at 500 K, where the immobile model fails.

## Numerical check

```python
"""Random sequential adsorption of dimers on a line.
Result under test: an initially empty infinite line, with equal arrival rate k
on every nearest-neighbour pair and no motion or desorption, has coverage
theta = 1 - exp(-2*(1-exp(-tau))), tau = k*t, and jams at 1 - exp(-2).
Site codes: 0 vacant, 1 left end of dimer, 2 right end, 3 preblocked.
z marks vacancies in generating functions; q is the preblocked fraction;
r is the relative sticking rate beside an already adsorbed dimer.
"""
from functools import lru_cache
from math import exp, factorial, log, pi, sqrt
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import expm_multiply

rng = np.random.default_rng(20718)
vacant_exact = exp(-2)
jam_exact = 1 - vacant_exact


def empty_run(n, tau):
    return exp(-(n - 1) * tau - 2 * (1 - exp(-tau)))


def coverage(tau):
    return 1 - empty_run(1, tau)


# Full master equation on a small ring, without any closure assumption.
ring_size = 14
pairs = [(1 << i) | (1 << ((i + 1) % ring_size)) for i in range(ring_size)]
index, states = {0: 0}, [0]
rows, cols, rates = [], [], []
position = 0
while position < len(states):
    old = states[position]
    for pair in pairs:
        if not old & pair:
            new = old | pair
            if new not in index:
                index[new] = len(states)
                states.append(new)
            rows += [index[new], position]
            cols += [position, position]
            rates += [1.0, -1.0]
    position += 1
generator = coo_matrix((rates, (rows, cols)),
                       shape=(len(states), len(states))).tocsr()
start = np.zeros(len(states))
start[0] = 1.0
master_error = 0.0
for tau in (0.3, 1.0, 2.0):
    probability = expm_multiply(generator * tau, start)
    for n in range(1, 5):
        mask = (1 << n) - 1
        direct = sum(p for p, s in zip(probability, states) if not s & mask)
        master_error = max(master_error, abs(direct - empty_run(n, tau)))
# The remaining difference is the small wrap-around effect of the ring.
assert master_error < 2e-5


# Enumerate every deposition history on short open rows.
@lru_cache(maxsize=None)
def vacancy_distribution(occupied, n):
    free = [3 << i for i in range(n - 1) if not occupied & (3 << i)]
    if not free:
        result = np.zeros(n + 1)
        result[n - bin(occupied).count("1")] = 1.0
        return result
    return sum(vacancy_distribution(occupied | pair, n)
               for pair in free) / len(free)


def mean_vacancies(n):
    return sum((-2) ** j * (n - j) / factorial(j) for j in range(n))


z_test = 0.3
c_test = (z_test - 1) / (z_test + 1)


def generating_function(x):
    up, down = mp.exp(x), mp.exp(-x)
    return -(up - c_test * down) / (up * (x - 1) + c_test * down * (x + 1))


series = mp.taylor(generating_function, 0, 10)
for n in range(1, 11):
    distribution = vacancy_distribution(0, n)
    counts = np.arange(n + 1)
    assert abs(distribution @ counts - mean_vacancies(n)) < 1e-11
    assert abs(distribution @ z_test ** counts - float(series[n])) < 1e-8

# First and second moments from independent gaps after the first dimer.
largest = 70
first, second, end_vacant = [0.0, 1.0], [0.0, 1.0], [0.0, 1.0]
for n in range(2, largest + 1):
    first.append(2 * sum(first[:n - 1]) / (n - 1))
    second.append(sum(second[i] + second[n - 2 - i]
                      + 2 * first[i] * first[n - 2 - i]
                      for i in range(n - 1)) / (n - 1))
    end_vacant.append(sum(end_vacant[:n - 1]) / (n - 1))
for n in range(1, 11):
    squares = np.arange(n + 1) ** 2
    assert abs(vacancy_distribution(0, n) @ squares - second[n]) < 1e-10
variance = [b - a * a for a, b in zip(first, second)]
variance_slope = variance[-1] - variance[-2]
assert abs(first[-1] - (largest + 2) * vacant_exact) < 1e-10
assert abs(variance_slope - 4 * exp(-4)) < 1e-9
assert abs(end_vacant[-1] - exp(-1)) < 1e-12


def fill_ring(n, blocked_fraction=0.0):
    """Visit each pair once, in order of its first arrival time."""
    blocked = (rng.random(n) < blocked_fraction).astype(np.uint8) * 3
    state = bytearray(blocked.tobytes())
    clocks = rng.exponential(size=n)
    landed = []
    for i in np.argsort(clocks).tolist():
        j = (i + 1) % n
        if not state[i] and not state[j]:
            state[i], state[j] = 1, 2
            landed.append(i)
    return np.frombuffer(bytes(state), dtype=np.uint8), clocks[landed]


def hopping_gain(initial, hops):
    """Dimer hops; any vacant pair that opens is filled at once."""
    s, n, gain = initial.tolist(), len(initial), 0
    attempts = rng.poisson(2 * n * hops)
    sites = rng.integers(n, size=attempts).tolist()
    directions = rng.integers(2, size=attempts).tolist()
    for i, right in zip(sites, directions):
        if s[i] != 1:
            continue
        a, b, c = (i - 1) % n, (i + 1) % n, (i + 2) % n
        if right and s[c] == 0:
            s[i], s[b], s[c] = 0, 1, 2
            if s[a] == 0:
                s[a], s[i] = 1, 2
                gain += 2
        elif not right and s[a] == 0:
            s[a], s[i], s[b] = 1, 2, 0
            if s[c] == 0:
                s[b], s[c] = 1, 2
                gain += 2
    return gain


ring_count, sites_per_ring, test_hops = 400, 5000, 0.01
total_sites = ring_count * sites_per_ring
sample_times = (0.5, 1.0, 2.0)
landed_by = np.zeros(len(sample_times))
vacancies, pattern_count, gained_sites = [], 0, 0
for _ in range(ring_count):
    state, times = fill_ring(sites_per_ring)
    vacant = state == 0
    assert not np.any(vacant & np.roll(vacant, -1))
    vacancies.append(int(vacant.sum()))
    landed_by += [np.count_nonzero(times <= tau) for tau in sample_times]
    pattern_count += np.count_nonzero(
        (state == 1) & np.roll(vacant, 1) & np.roll(vacant, -2))
    gained_sites += hopping_gain(state, test_hops)
vacancies = np.array(vacancies)
jam_simulated = 1 - vacancies.sum() / total_sites
standard_error = 2 * vacant_exact / sqrt(total_sites)
variance_simulated = vacancies.var(ddof=1) / sites_per_ring
coverage_simulated = 2 * landed_by / total_sites
pattern_simulated = pattern_count / total_sites
gain_simulated = gained_sites / total_sites
gain_formula = 4 / 3 * vacant_exact * test_hops
assert abs(jam_simulated - jam_exact) < 4.5 * standard_error
# The variance estimate from 400 rings has about seven percent error.
assert abs(variance_simulated / (4 * exp(-4)) - 1) < 0.32
for tau, simulated in zip(sample_times, coverage_simulated):
    assert abs(simulated - coverage(tau)) < 0.0025
assert abs(pattern_simulated - vacant_exact / 3) < 0.0015
# Counting noise and second-order hopping both contribute a few percent.
assert abs(gain_simulated / gain_formula - 1) < 0.15

# Random sites blocked before exposure.
q = 0.05
blocked_formula = (1 - q) * exp(-2 * (1 - q))
blocked_state, _ = fill_ring(400000, q)
blocked_simulated = np.mean(blocked_state == 0)
assert abs(blocked_simulated - blocked_formula) < 0.0025

# Sticking beside an adsorbed dimer is changed by a factor r.
r = 0.5
weighted = [0.0, 1.0, 0.0]
for n in range(3, 71):
    weights = [r] + [1.0] * (n - 3) + [r]
    weighted.append(sum(w * (weighted[i] + weighted[n - 2 - i])
                        for i, w in enumerate(weights)) / sum(weights))
neighbour_vacant = weighted[-1] - weighted[-2]
n = 40000
occupied = bytearray(n)
for _ in range(30):
    trial_sites = rng.integers(n, size=n).tolist()
    trial_chances = rng.random(n).tolist()
    for i, chance in zip(trial_sites, trial_chances):
        j = (i + 1) % n
        if occupied[i] or occupied[j]:
            continue
        beside = occupied[i - 1] or occupied[(i + 2) % n]
        if not beside or chance < r:
            occupied[i] = occupied[j] = 1
neighbour_simulated = 1 - sum(occupied) / n
assert abs(neighbour_simulated - neighbour_vacant) < 0.007

# Bidentate inhibitor on titanium rows of rutile TiO2(110).
site_nm, row_nm = 0.30, 0.65
temperature, pressure_torr = 400.0, 0.010
molar_mass, sticking, exposure = 46.0, 0.010, 0.20
attempt_rate, hop_barrier, desorb_barrier = 1e13, 1.20, 1.50
terrace_nm, hot_temperature = 20.0, 500.0
pressure_pa = pressure_torr * const.torr
mass = molar_mass * 1e-3 / const.N_A
flux = pressure_pa / sqrt(2 * pi * mass * const.k * temperature)
site_area_nm2 = site_nm * row_nm
pair_rate = sticking * flux * site_area_nm2 * 1e-18
tau_exposure = pair_rate * exposure
tau_99 = -log(1 + log(1 - 0.99 * jam_exact) / 2)
assert abs(coverage(tau_99) / jam_exact - 0.99) < 1e-12
shortfall = jam_exact - coverage(tau_exposure)
late_shortfall = 2 * vacant_exact * exp(-tau_exposure)
assert abs(late_shortfall / shortfall - 1) < 0.01


def thermal_rate(barrier, temp):
    return attempt_rate * exp(-barrier * const.e / (const.k * temp))


hop_rate = thermal_rate(hop_barrier, temperature)
desorb_rate = thermal_rate(desorb_barrier, temperature)
hot_hops = thermal_rate(hop_barrier, hot_temperature) * exposure
hops = hop_rate * exposure
assert hop_rate < 0.01 * pair_rate and hops < 0.01
row_sites = round(terrace_nm / site_nm)
row_vacant = mean_vacancies(row_sites) / row_sites
assert abs(row_vacant - vacant_exact * (1 + 2 / row_sites)) < 1e-10


def show(label, value, unit="1", digits=6):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Exact jammed coverage", jam_exact, digits=8)
show("Exact vacant fraction", vacant_exact, digits=8)
show("Simulated jammed coverage", jam_simulated)
show("Predicted standard error of coverage", standard_error, digits=3)
show("Number of simulated rings", ring_count)
show("Sites per ring", sites_per_ring)
show("Largest master-equation difference", master_error, digits=2)
show("Exact vacancy variance per site", 4 * exp(-4), digits=5)
show("Simulated vacancy variance per site", variance_simulated, digits=4)
for tau, simulated in zip(sample_times, coverage_simulated):
    show(f"Formula coverage at tau={tau}", coverage(tau), digits=5)
    show(f"Simulated coverage at tau={tau}", simulated, digits=5)
show("Exact vacancy-dimer-vacancy density", vacant_exact / 3, "per site", 5)
show("Simulated vacancy-dimer-vacancy density", pattern_simulated,
     "per site", 5)
show("Hops per direction in hopping test", test_hops)
show("Formula coverage gain in hopping test", gain_formula, digits=4)
show("Simulated coverage gain in hopping test", gain_simulated, digits=4)
show("TiO2 site spacing along row", site_nm, "nm")
show("TiO2 row separation", row_nm, "nm")
show("Area per titanium site", site_area_nm2, "nm^2")
show("Temperature", temperature, "K")
show("Pressure", pressure_torr, "Torr")
show("Molar mass", molar_mass, "g/mol")
show("Sticking probability on empty pair", sticking)
show("Exposure time", exposure, "s")
show("Impingement flux", flux * 1e-4, "cm^-2 s^-1", 4)
show("Arrival rate per pair", pair_rate, "s^-1", 4)
show("Reduced exposure time", tau_exposure, digits=4)
show("Reduced time to 99% of jamming", tau_99, digits=4)
show("Time to 99% of jamming", 1e3 * tau_99 / pair_rate, "ms", 4)
show("Coverage after exposure", coverage(tau_exposure))
show("Coverage shortfall after exposure", shortfall, digits=3)
show("Jammed molecule density", jam_exact / (2 * site_area_nm2), "nm^-2", 4)
show("Uncovered titanium density", vacant_exact / site_area_nm2 * 1e14,
     "cm^-2", 4)
show("Terrace row length", terrace_nm, "nm")
show("Sites in terrace row", row_sites)
show("Vacant fraction in terrace row", row_vacant, digits=5)
show("Preblocked fraction", q)
show("Vacant fraction with preblocking, formula", blocked_formula, digits=5)
show("Vacant fraction with preblocking, simulated", blocked_simulated,
     digits=5)
show("Dimer coverage with preblocking", 1 - q - blocked_formula, digits=5)
show("Relative sticking beside a dimer", r)
show("Vacant fraction with changed sticking, recursion", neighbour_vacant,
     digits=5)
show("Vacant fraction with changed sticking, simulated",
     neighbour_simulated, digits=5)
show("Thermal attempt rate", attempt_rate, "s^-1")
show("Hop barrier", hop_barrier, "eV")
show("Hop rate per direction", hop_rate, "s^-1", 3)
show("Upper estimate of coverage gain by hops", 4 / 3 * vacant_exact * hops,
     digits=3)
show("Desorption barrier", desorb_barrier, "eV")
show("Fraction of dimers desorbing in exposure",
     -np.expm1(-desorb_rate * exposure), digits=3)
show("Hotter surface temperature", hot_temperature, "K")
show("Hops per direction in exposure on hotter surface", hot_hops, digits=3)
print("finished without a failed check")
```

Printed output:

```
Exact jammed coverage: 0.86466472 1
Exact vacant fraction: 0.13533528 1
Simulated jammed coverage: 0.864413 1
Predicted standard error of coverage: 0.000191 1
Number of simulated rings: 400 1
Sites per ring: 5000 1
Largest master-equation difference: 1e-08 1
Exact vacancy variance per site: 0.073263 1
Simulated vacancy variance per site: 0.06755 1
Formula coverage at tau=0.5: 0.54476 1
Simulated coverage at tau=0.5: 0.54452 1
Formula coverage at tau=1.0: 0.71755 1
Simulated coverage at tau=1.0: 0.7176 1
Formula coverage at tau=2.0: 0.8226 1
Simulated coverage at tau=2.0: 0.82229 1
Exact vacancy-dimer-vacancy density: 0.045112 per site
Simulated vacancy-dimer-vacancy density: 0.045273 per site
Hops per direction in hopping test: 0.01 1
Formula coverage gain in hopping test: 0.001804 1
Simulated coverage gain in hopping test: 0.001834 1
TiO2 site spacing along row: 0.3 nm
TiO2 row separation: 0.65 nm
Area per titanium site: 0.195 nm^2
Temperature: 400 K
Pressure: 0.01 Torr
Molar mass: 46 g/mol
Sticking probability on empty pair: 0.01 1
Exposure time: 0.2 s
Impingement flux: 2.59e+18 cm^-2 s^-1
Arrival rate per pair: 50.5 s^-1
Reduced exposure time: 10.1 1
Reduced time to 99% of jamming: 3.475 1
Time to 99% of jamming: 68.81 ms
Coverage after exposure: 0.864654 1
Coverage shortfall after exposure: 1.11e-05 1
Jammed molecule density: 2.217 nm^-2
Uncovered titanium density: 6.94e+13 cm^-2
Terrace row length: 20 nm
Sites in terrace row: 67 1
Vacant fraction in terrace row: 0.13938 1
Preblocked fraction: 0.05 1
Vacant fraction with preblocking, formula: 0.14209 1
Vacant fraction with preblocking, simulated: 0.14155 1
Dimer coverage with preblocking: 0.80791 1
Relative sticking beside a dimer: 0.5 1
Vacant fraction with changed sticking, recursion: 0.15456 1
Vacant fraction with changed sticking, simulated: 0.15455 1
Thermal attempt rate: 1e+13 s^-1
Hop barrier: 1.2 eV
Hop rate per direction: 0.0076 s^-1
Upper estimate of coverage gain by hops: 0.000274 1
Desorption barrier: 1.5 eV
Fraction of dimers desorbing in exposure: 2.52e-07 1
Hotter surface temperature: 500 K
Hops per direction in exposure on hotter surface: 1.61 1
finished without a failed check
```
